# Logarithmic time steps for resistance drift over twelve decades: a numerical check

```python
"""Relaxation of an amorphous memory cell over twelve decades of time.

Result under test: barrier bins q_i obey dq_i/dt = -k_i g(n) q_i, with
k_i = nu0 exp(-E_i/kT), n = mean(q_i), g = exp(-lam (1-n)/kT).
Logarithmic steps with exponential bin updates have an error in n that does
not grow with the number of decades; uniform explicit Euler needs a step
below 1/k_fast to keep the populations non-negative.
kT thermal energy, W width of the flat barrier band, lam barrier rise on
full relaxation (all eV); t time since quench, tau exposure time with
d tau = g dt (s); h = ln(t_next/t); eps permittivity; s0 defect spacing (A).
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import minimize_scalar
from scipy.special import exp1

HARTREE = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10

kT, nu0 = 0.025, 1e13
E_min, E_max, lam = 0.45, 1.25, 0.20
W = E_max - E_min
t0, t_end, t_short = 1e-6, 1e6, 1e-1
n_bins = 40
eps, s0 = 12.0, 20.0


def bin_rates(count):
    width = W / count
    centres = E_min + width * (np.arange(count) + 0.5)
    return nu0 * np.exp(-centres / kT)


rates = bin_rates(n_bins)
k_fast = rates[0]
k_edge = nu0 * np.exp(-E_min / kT)
fresh = np.ones(n_bins)


def feedback(n, coupling=lam):
    return np.exp(-coupling * (1 - n) / kT)


def binned_fraction(tau, k=rates):
    return np.exp(-np.outer(np.atleast_1d(tau), k)).mean(axis=1)


def continuous_fraction(tau):
    upper = exp1(nu0 * tau * np.exp(-E_max / kT))
    lower = exp1(nu0 * tau * np.exp(-E_min / kT))
    return kT / W * (upper - lower)


def log_scheme(start, stop, steps, q, averaged=True, coupling=lam):
    """Return times, surviving fractions, final bins and gained exposure."""
    times = np.geomspace(start, stop, steps + 1)
    history, exposure = [q.mean()], 0.0
    for dt in np.diff(times):
        g_old = feedback(q.mean(), coupling)
        gain = g_old * dt
        if averaged:
            predicted = q * np.exp(-rates * gain)
            gain = 0.5 * dt * (g_old + feedback(predicted.mean(), coupling))
        q = q * np.exp(-rates * gain)
        exposure += gain
        history.append(q.mean())
    return times, np.array(history), q, exposure


def uniform_euler(stop, theta):
    """Explicit Euler with k_fast*dt just below theta."""
    steps = int(np.ceil((stop - t0) * k_fast / theta))
    dt = (stop - t0) / steps
    q, history, lowest = fresh.copy(), [1.0], 1.0
    for _ in range(steps):
        q = q - dt * feedback(q.mean()) * rates * q
        history.append(q.mean())
        lowest = min(lowest, q.min())
    return t0 + dt * np.arange(steps + 1), np.array(history), lowest


# Reference: quadrature of dt/dtau, then inversion to tau(t).
log_tau = np.linspace(np.log(1e-13), np.log(1e5), 6001)
nodes, weights = np.polynomial.legendre.leggauss(5)
half = 0.5 * np.diff(log_tau)
middle = 0.5 * (log_tau[1:] + log_tau[:-1])
tau_nodes = np.exp(middle[:, None] + half[:, None] * nodes)
n_nodes = binned_fraction(tau_nodes.ravel()).reshape(tau_nodes.shape)
panels = half * ((tau_nodes / feedback(n_nodes)) @ weights)
elapsed = np.exp(log_tau[0]) + np.concatenate(([0.0], np.cumsum(panels)))
tau_of_elapsed = CubicSpline(np.log(elapsed), log_tau)


def reference(t):
    return binned_fraction(np.exp(tau_of_elapsed(np.log(np.asarray(t) - t0))))


# The quadrature reference agrees with a general stiff solver.
def slope(x, q):
    return -np.exp(x) * feedback(q.mean()) * rates * q


def jacobian(x, q):
    shared = np.outer(rates * q, np.full(n_bins, lam / (kT * n_bins)))
    return -np.exp(x) * feedback(q.mean()) * (np.diag(rates) + shared)


q_stiff, begin, stiff_gap = fresh, t0, 0.0
for finish in (1.0, t_end):
    run = solve_ivp(slope, (np.log(begin), np.log(finish)), q_stiff,
                    method="Radau", jac=jacobian, rtol=1e-7, atol=1e-9)
    assert run.success
    q_stiff, begin = run.y[:, -1], finish
    stiff_gap = max(stiff_gap, abs(q_stiff.mean() - reference(finish)[0]))
assert stiff_gap < 1e-6

# Without feedback, one step per decade already gives the exact decay.
plain = log_scheme(t0, t_end, 12, fresh, coupling=0.0)[1][-1]
plain_gap = abs(plain - continuous_fraction(t_end - t0))
assert plain_gap < 5e-6

# Ripple caused by finite bins, for the fraction and for its log-time slope,
# once the relaxation front is well inside the band. While the front is at the
# lower edge, near 1e-5 s, 40 bins are off by up to about 3e-4 in n.
front = np.linspace(0.75, 0.95, 4001)
tau_front = np.exp(front / kT) / nu0
ripple_rows = []
for count in (16, 32):
    k = bin_rates(count)
    y = 2 * np.pi * kT * count / W
    gamma_size = np.sqrt(np.pi / (y * np.sinh(np.pi * y)))
    predicted = 2 * kT / W * gamma_size
    found = np.max(np.abs(binned_fraction(tau_front, k)
                          - continuous_fraction(tau_front)))
    exposure_k = np.outer(tau_front, k)
    log_slope = (exposure_k * np.exp(-exposure_k)).mean(axis=1)
    slope_found = np.max(np.abs(log_slope * W / kT - 1))
    slope_predicted = 2 * y * gamma_size
    assert abs(found / predicted - 1) < 0.03
    assert abs(slope_found / slope_predicted - 1) < 0.05
    ripple_rows.append((W / count, found, predicted, slope_found))
y_used = 2 * np.pi * kT * n_bins / W
ripple_used = 2 * kT / W * np.sqrt(np.pi / (y_used * np.sinh(np.pi * y_used)))


# Closed late-time law against the reference.
def late_law(t):
    return 1 - kT / (W + lam) * np.log(
        (1 + lam / W) * np.exp(np.euler_gamma) * k_edge * t)


law_gap_early = abs(late_law(1e-2) - reference(1e-2)[0])
law_gap_end = abs(late_law(t_end) - reference(t_end)[0])
assert law_gap_early < 1e-4 and law_gap_end < 3e-6

# Leading step errors, at two times six decades apart.
fine = 80
h_fine = np.log(10) / fine
frozen_formula = -kT * lam * h_fine / (2 * (W + lam) ** 2)
averaged_formula = -kT * lam * (W - lam) * h_fine**2 / (12 * (W + lam) ** 3)
step_errors = {}
for averaged, formula, tol in ((False, frozen_formula, 0.06),
                               (True, averaged_formula, 0.08)):
    times, n_path, _, _ = log_scheme(t0, t_end, 12 * fine, fresh, averaged)
    for decade in (6, 12):
        error = n_path[decade * fine] - reference(times[decade * fine])[0]
        step_errors[averaged, decade] = error
        # remaining deviation is the next order in h
        assert abs(error / formula - 1) < tol

# A small exposure error made at t = 1 s is forgotten as g(t)/g(1 s).
_, _, q_one, tau_one = log_scheme(t0, 1.0, 6 * fine, fresh)
kick = 0.01 * tau_one
_, n_a, _, gain_a = log_scheme(1.0, t_end, 6 * fine, q_one)
_, _, _, gain_b = log_scheme(1.0, t_end, 6 * fine,
                             q_one * np.exp(-rates * kick))
forget_found = (gain_b + kick - gain_a) / kick
forget_formula = feedback(n_a[-1]) / feedback(n_a[0])
assert abs(forget_found / forget_formula - 1) < 0.03

# Uniform Euler: positivity limit and errors over five decades.
too_long = 1.05 / k_fast
assert (fresh - too_long * rates * fresh).min() < 0
euler = {}
for theta in (1.0, 0.25):
    times, n_path, lowest = uniform_euler(t_short, theta)
    assert lowest >= 0
    gap = np.abs(n_path[1:] - reference(times[1:]))
    euler[theta] = (len(times) - 1, gap.max(), gap[-1])
assert 3 < euler[1.0][2] / euler[0.25][2] < 5

# Logarithmic scheme on the same window, and resolution that matches Euler.
log_short, match_max, match_end = {}, None, None
for per_decade in (5, 10, 20, 40, 80, 160, 320):
    times, n_path, _, _ = log_scheme(t0, t_short, 5 * per_decade, fresh)
    gap = np.abs(n_path[1:] - reference(times[1:]))
    log_short[per_decade] = (gap.max(), gap[-1])
    if match_max is None and gap.max() <= euler[1.0][1]:
        match_max = per_decade
    if match_end is None and gap[-1] <= euler[1.0][2]:
        match_end = per_decade
assert match_max is not None and match_end is not None
assert 5 * match_end < euler[1.0][0]

# Transport barrier between an occupied centre and an empty neighbour.
# Only classical escape over the saddle is counted. Tunnelling is left out,
# though it can dominate at spacings of 20 to 29 angstrom, so R/R0 and the
# drift exponents below hold for the classical model only.
s_au = s0 / BOHR
saddle = minimize_scalar(lambda x: 1 / (eps * x) + 1 / (eps * (s_au - x)),
                         bounds=(0.1 * s_au, 0.9 * s_au), method="bounded")
saddle_energy = -saddle.fun
x20, w20 = np.polynomial.legendre.leggauss(20)
radius = 5.0 / BOHR
r = 0.5 * radius * (x20 + 1)
distance = np.sqrt(r[:, None]**2 + s_au**2 - 2 * r[:, None] * s_au * x20)
shell = 0.5 * (1 / distance) @ w20
level_shift = -np.sum(w20 * r**2 * shell) / np.sum(w20 * r**2) / eps
C_au = 3 / (eps * s_au)
assert abs((level_shift - saddle_energy) / C_au - 1) < 1e-6
C = C_au * HARTREE

# Worked run: ten steps per decade over all twelve decades.
m = 10
times, n_run, _, _ = log_scheme(t0, t_end, 12 * m, fresh)
log_R = C / kT * (1 - np.cbrt(n_run))
exponent_rows = []
for decade in (3, 6, 9, 11):
    j = decade * m
    found = (log_R[j + 1] - log_R[j - 1]) / np.log(times[j + 1] / times[j - 1])
    formula = C * n_run[j] ** (-2 / 3) / (3 * (W + lam))
    assert abs(found / formula - 1) < 0.01
    exponent_rows.append((times[j], n_run[j], np.exp(log_R[j]), found, formula))
n_exact = reference(t_end)[0]
R_exact = np.exp(C / kT * (1 - np.cbrt(n_exact)))
run_gap = np.abs(n_run[1:] - reference(times[1:]))
euler_full = (t_end - t0) * k_fast
updates_log = 2 * 12 * m * n_bins
updates_euler = euler_full * n_bins

print(f"kT = {kT} eV, nu0 = {nu0:.0e} 1/s, lam = {lam} eV")
print(f"barriers {E_min} to {E_max} eV, W = {W:.2f} eV, bins = {n_bins}")
print(f"bin width = {W/n_bins:.3f} eV, eps = {eps}, s0 = {s0} angstrom")
print(f"k_edge = {k_edge:.4e} 1/s, k_fast = {k_fast:.4e} 1/s")
print(f"positivity limit on uniform Euler step = {1/k_fast:.4e} s")
print(f"stiff solver minus quadrature, n: {stiff_gap:.1e}")
print(f"no feedback, 12 steps: n = {plain:.6f}, gap to E1 {plain_gap:.1e}")
for width, found, predicted, slope_found in ripple_rows:
    print(f"bin {width:.3f} eV: ripple {found:.3e}, formula {predicted:.3e},"
          f" rel. slope ripple {slope_found:.2e}")
print(f"ripple formula for the bins used = {ripple_used:.2e}")
print(f"late law minus reference: {law_gap_early:.1e} at 1e-2 s,"
      f" {law_gap_end:.1e} at 1e6 s")
print(f"{fine} steps per decade, h = {h_fine:.5f}")
print(f"frozen: dn(1 s) = {step_errors[False, 6]:.4e},"
      f" dn(1e6 s) = {step_errors[False, 12]:.4e}")
print(f"frozen formula dn = {frozen_formula:.4e}")
print(f"averaged: dn(1 s) = {step_errors[True, 6]:.4e},"
      f" dn(1e6 s) = {step_errors[True, 12]:.4e}")
print(f"averaged formula dn = {averaged_formula:.4e}")
print(f"exposure tau: {tau_one:.4e} s at 1 s,"
      f" {tau_one + gain_a:.4e} s at 1e6 s")
print(f"kick surviving to 1e6 s: {forget_found:.5f},"
      f" formula {forget_formula:.5f}")
print("five decades, 1e-6 to 1e-1 s, errors in n:")
for theta, (steps, worst, last) in euler.items():
    print(f"Euler k_fast*dt = {theta}: {steps} steps,"
          f" max {worst:.2e}, end {last:.2e}")
for per_decade in (5, 10, 20, 40, 80):
    worst, last = log_short[per_decade]
    print(f"log {per_decade}/decade: {5*per_decade} steps,"
          f" max {worst:.2e}, end {last:.2e}")
print(f"log steps/decade to match Euler (k_fast*dt = 1): max error"
      f" {match_max}, end error {match_end}")
print(f"transport: saddle {saddle_energy*HARTREE:.5f} eV,"
      f" level shift {level_shift*HARTREE:.5f} eV")
print(f"C = {C:.5f} eV = {C_au:.6f} hartree")
print(f"twelve decades, {m} steps per decade, R from classical escape:")
for t, n, ratio, found, formula in exponent_rows:
    print(f"t = {t:.0e} s: n = {n:.5f}, R/R0 = {ratio:.4f},"
          f" exponent {found:.5f} (formula {formula:.5f})")
print(f"t = 1e6 s: n = {n_run[-1]:.6f}, reference {n_exact:.6f}")
print(f"t = 1e6 s: R/R0 = {np.exp(log_R[-1]):.5f}, reference {R_exact:.5f}")
print(f"error in n: max {run_gap.max():.2e}, end {run_gap[-1]:.2e}")
print(f"spacing at 1e6 s = {s0*n_run[-1]**(-1/3):.3f} angstrom")
print(f"transport barrier rise = {kT*log_R[-1]:.5f} eV"
      f" = {kT*log_R[-1]/HARTREE:.6f} hartree")
print(f"steps: log {12*m}, uniform Euler at positivity limit {euler_full:.3e}")
print(f"bin updates: log {updates_log}, Euler {updates_euler:.3e},"
      f" ratio {updates_euler/updates_log:.2e}")
print("ALL CHECKS PASSED")
```

Output:

```
kT = 0.025 eV, nu0 = 1e+13 1/s, lam = 0.2 eV
barriers 0.45 to 1.25 eV, W = 0.80 eV, bins = 40
bin width = 0.020 eV, eps = 12.0, s0 = 20.0 angstrom
k_edge = 1.5230e+05 1/s, k_fast = 1.0209e+05 1/s
positivity limit on uniform Euler step = 9.7953e-06 s
stiff solver minus quadrature, n: 2.3e-13
no feedback, 12 steps: n = 0.177361, gap to E1 1.8e-06
bin 0.050 eV: ripple 6.372e-04, formula 6.357e-04, rel. slope ripple 6.45e-02
bin 0.025 eV: ripple 3.239e-06, formula 3.233e-06, rel. slope ripple 6.56e-04
ripple formula for the bins used = 2.45e-07
late law minus reference: 6.2e-06 at 1e-2 s, 4.9e-07 at 1e6 s
80 steps per decade, h = 0.02878
frozen: dn(1 s) = -7.2273e-05, dn(1e6 s) = -7.2268e-05
frozen formula dn = -7.1956e-05
averaged: dn(1 s) = -2.0949e-07, dn(1e6 s) = -2.0947e-07
averaged formula dn = -2.0711e-07
exposure tau: 9.7916e-02 s at 1 s, 6.1781e+03 s at 1e6 s
kick surviving to 1e6 s: 0.06316, formula 0.06310
five decades, 1e-6 to 1e-1 s, errors in n:
Euler k_fast*dt = 1.0: 10209 steps, max 1.52e-02, end 1.22e-06
Euler k_fast*dt = 0.25: 40836 steps, max 2.12e-03, end 3.19e-07
log 5/decade: 25 steps, max 6.28e-05, end 6.22e-05
log 10/decade: 50 steps, max 1.46e-05, end 1.44e-05
log 20/decade: 100 steps, max 3.49e-06, end 3.47e-06
log 40/decade: 200 steps, max 8.53e-07, end 8.48e-07
log 80/decade: 400 steps, max 2.11e-07, end 2.10e-07
log steps/decade to match Euler (k_fast*dt = 1): max error 5, end error 40
transport: saddle -0.23999 eV, level shift -0.06000 eV
C = 0.18000 eV = 0.006615 hartree
twelve decades, 10 steps per decade, R from classical escape:
t = 1e-03 s: n = 0.85439, R/R0 = 1.4447, exponent 0.06681 (formula 0.06663)
t = 1e+00 s: n = 0.68164, R/R0 = 2.3714, exponent 0.07747 (formula 0.07746)
t = 1e+03 s: n = 0.50894, R/R0 = 4.2693, exponent 0.09413 (formula 0.09412)
t = 1e+05 s: n = 0.39381, R/R0 = 6.8376, exponent 0.11167 (formula 0.11167)
t = 1e6 s: n = 0.336249, reference 0.336264
t = 1e6 s: R/R0 = 8.96413, reference 8.96348
error in n: max 1.46e-05, end 1.44e-05
spacing at 1e6 s = 28.761 angstrom
transport barrier rise = 0.05483 eV = 0.002015 hartree
steps: log 120, uniform Euler at positivity limit 1.021e+11
bin updates: log 9600, Euler 4.084e+12, ratio 4.25e+08
ALL CHECKS PASSED
```
